# Common Lattice Constant and Stability of a Strain-Balanced Bilayer, part 1

(Sections cited here and not found follow in the second part.)

## 1. What symmetry says about the answer

Two crystalline layers with free in-plane lattice constants \(a_1\) and \(a_2\) are joined coherently: every atomic row continues across the interface, so both layers have one in-plane constant \(a\). Each layer resists being moved away from its own constant. In linear elasticity its energy per area is a parabola centred on that constant, and the sum is

\[
E(a)=K_1(a-a_1)^2+K_2(a-a_2)^2 .
\]

The curvature parameters \(K_i>0\) will be found below. Let \(a_0\) be the value of \(a\) that minimizes \(E\).

Three symmetries restrict \(a_0\). First, \(E\) contains only differences of lattice constants. At fixed \(K_i\), shifting \(a_1\) and \(a_2\) by the same length therefore shifts \(a_0\) by that length. Secondly, multiplying both \(K_i\) by one number multiplies \(E\) by that number and leaves the position of the minimum unchanged, so only the ratio \(K_1/K_2\) can enter. Thirdly, the difference \(a_1-a_2\) is the only length left to set the scale. Hence

\[
a_0=a_2+(a_1-a_2)\,g(K_1/K_2),
\]

with \(g\) a dimensionless function. Exchanging the labels 1 and 2 must not change \(a_0\), which requires \(g(r)+g(1/r)=1\). These symmetries alone do not fix \(g\). For the parabolas above, \(dE/da=0\) is a linear equation for \(a\), and solving it in Section 3 gives \(g(r)=r/(1+r)\). The answer is a weighted mean of the two free constants. What remains is to find the weights, and to ask how far they can be trusted.

## 2. Elastic energy of one coherent layer

The layers are cubic crystals grown on a (001) plane, with \(x\) and \(y\) along the in-plane cube axes and \(z\) along the growth direction. They are flat, and bending is excluded. Strain is positive in tension. The in-plane strain of layer \(i\) is measured from its own free state,

\[
e_i=\frac{a-a_i}{a_i}.
\]

The fourfold symmetry about \(z\) makes the strains along \(x\) and \(y\) equal and leaves no shear. For one layer, with the index dropped, let \(e\) be the in-plane strain and \(e_z\) the normal strain. The elastic energy density of a cubic crystal without shear is

\[
u=\tfrac12C_{11}(e_x^2+e_y^2+e_z^2)+C_{12}(e_xe_y+e_ye_z+e_ze_x).
\]

Setting \(e_x=e_y=e\) gives

\[
u=C_{11}e^2+\tfrac12C_{11}e_z^2+C_{12}e^2+2C_{12}e\,e_z .
\]

The layer is free to change its thickness, so \(e_z\) takes the value that minimizes \(u\):

\[
\frac{\partial u}{\partial e_z}=C_{11}e_z+2C_{12}e=0,
\qquad
e_z=-\frac{2C_{12}}{C_{11}}\,e .
\]

This is also the condition of zero normal stress. For \(C_{12}>0\), as in the materials used here, a layer compressed in the plane becomes thicker, and a stretched layer becomes thinner. Inserting \(e_z\), the two terms that contain it become

\[
\tfrac12C_{11}e_z^2=\frac{2C_{12}^2}{C_{11}}e^2,
\qquad
2C_{12}e\,e_z=-\frac{4C_{12}^2}{C_{11}}e^2 .
\]

Their sum is \(-2C_{12}^2e^2/C_{11}\), and therefore

\[
u=Ae^2,\qquad A=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
\]

There is no factor \(\tfrac12\) in \(u=Ae^2\), because two equal in-plane strains store energy. The in-plane stress confirms the factor:

\[
\sigma=C_{11}e+C_{12}e+C_{12}e_z
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e=Ae .
\]

Changing \(e\) does work along both axes, so \(du/de=2\sigma=2Ae\), in agreement with \(u=Ae^2\).

The modulus can also be written

\[
A=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}},
\]

as multiplying out the numerator shows. All three factors are positive for an elastically stable cubic crystal, so \(A>0\).

## 3. Minimizing over the shared constant

Let the layers have thicknesses \(t_1\) and \(t_2\), held fixed while \(a\) varies. Multiplying each energy density by its thickness gives the coherent energy per area,

\[
E(a)=A_1t_1e_1^2+A_2t_2e_2^2 .
\]

Since \(e_i^2=(a-a_i)^2/a_i^2\), this is the sum of parabolas of Section 1 with

\[
K_i=\frac{A_it_i}{a_i^2}.
\]

The derivative is

\[
\frac{dE}{da}=2K_1(a-a_1)+2K_2(a-a_2).
\]

Setting it to zero and collecting the terms in \(a\) gives

\[
(K_1+K_2)a_0=K_1a_1+K_2a_2,
\qquad
a_0=\frac{K_1a_1+K_2a_2}{K_1+K_2}.
\]

The second derivative, \(2(K_1+K_2)\), is positive everywhere, so this is the single minimum. Subtracting \(a_2\) gives \(a_0-a_2=(a_1-a_2)K_1/(K_1+K_2)\), which is the function \(g(r)=r/(1+r)\) stated earlier.

With the \(K_i\) written out,

\[
a_0=\frac{A_1t_1/a_1+A_2t_2/a_2}{A_1t_1/a_1^2+A_2t_2/a_2^2}.
\]

Multiplying numerator and denominator by \(a_1^2a_2^2\) removes the inner fractions:

\[
\boxed{a_0=\frac{A_1t_1a_1a_2^2+A_2t_2a_2a_1^2}{A_1t_1a_2^2+A_2t_2a_1^2}}
\]

Both weights are positive, so \(a_0\) lies between \(a_1\) and \(a_2\). If \(t_1\to0\) at fixed \(t_2\), then \(a_0\to a_2\): a vanishing layer has no influence. If \(a_1=a_2\), then \(a_0\) equals that common value for any thicknesses. If the moduli are equal and the misfit is small, \(a_0\) approaches the thickness-weighted mean \((t_1a_1+t_2a_2)/(t_1+t_2)\).

A case with a deliberately large misfit tests the whole chain. Take free constants 0.50 and 0.60 nm, thicknesses 3 and 5 nm, \(C_{11}=150\) and 90 GPa, and \(C_{12}=60\) and 45 GPa. Then \(A_1=162\) GPa and \(A_2=90\) GPa, so that \(K_1=1944\) and \(K_2=1250\) GPa/nm. The formula gives

\[
a_0=\frac{1944\times0.50+1250\times0.60}{3194}\ \text{nm}=0.539136\ \text{nm}.
\]

A direct minimization of the cubic energy over \(a\) and both normal strains, with the thickness factors fixed, gives the same 0.539136 nm.

## 4. The energy that remains

Because \(E\) is quadratic and its derivative vanishes at \(a_0\),

\[
E(a)=E_{\min}+(K_1+K_2)(a-a_0)^2 .
\]

To find \(E_{\min}\), use the distances from \(a_0\) to the free constants:

\[
a_0-a_1=-\frac{K_2(a_1-a_2)}{K_1+K_2},
\qquad
a_0-a_2=\frac{K_1(a_1-a_2)}{K_1+K_2}.
\]

Then

\[
E_{\min}=\frac{K_1K_2^2+K_2K_1^2}{(K_1+K_2)^2}(a_1-a_2)^2
=\frac{K_1K_2}{K_1+K_2}(a_1-a_2)^2 .
\]

This is the energy of two springs joined in series and forced to take up the total mismatch \(a_1-a_2\). It vanishes only if the free constants agree. Balancing removes the tendency of the pair to change its common lattice constant, and the layers remain strained with opposite signs.

## 5. Growth on a substrate

A thick substrate of free constant \(a_s\) adds a third parabola, \(K_s(a-a_s)^2\). The new minimum satisfies

\[
(K_1+K_2)(a-a_0)+K_s(a-a_s)=0 .
\]

Writing \(a-a_0=(a-a_s)-(a_0-a_s)\) and solving for \(a-a_s\) gives

\[
a-a_s=\frac{K_1+K_2}{K_1+K_2+K_s}(a_0-a_s).
\]

Since \(K_s\) is proportional to the substrate thickness, the right side tends to zero for a very thick substrate. The shared constant is then imposed: \(a=a_s\). Minimization no longer selects \(a\), but \(a_0\) still shows which way the period would relax. The net strain parameter

\[
f=\frac{a_0-a_s}{a_s}
\]

is positive when the period would expand if released, so it is then under net compression on the substrate.

The period is strain-balanced when \(a_0=a_s\), that is, when \(dE/da=0\) at \(a=a_s\):

\[
K_1(a_s-a_1)+K_2(a_s-a_2)=0 .
\]

Moving the first term to the other side and inserting the \(K_i\),

\[
\frac{A_2t_2(a_s-a_2)}{a_2^2}=\frac{A_1t_1(a_1-a_s)}{a_1^2},
\]

and hence

\[
t_2=t_1\,\frac{A_1(a_1-a_s)\,a_2^2}{A_2(a_s-a_2)\,a_1^2}.
\]

A positive thickness requires \(a_s\) to lie between \(a_1\) and \(a_2\): one layer must be compressed and the other stretched.

This thickness does not minimize the energy of the layers on the substrate. At fixed \(a=a_s\), that energy is \(A_1t_1e_1^2+A_2t_2e_2^2\), which grows with \(t_2\) at the rate \(A_2e_2^2>0\). The balancing layer costs energy. What it cancels is the derivative with respect to the lattice constant.

## 6. Worked example: a compressed well and a stretched barrier

Take an In\(_{0.15}\)Ga\(_{0.85}\)As well of 8 nm and a GaAs\(_{0.8}\)P\(_{0.2}\) barrier of 10 nm on GaAs. The constants of GaAs, InAs and GaP are rough typical values, listed in the numerical output, and those of the alloys are interpolated linearly. Layer 1 is the well and layer 2 the barrier:

- \(a_1=0.571375\) nm, \(C_{11}=113.60\) GPa, \(C_{12}=52.65\) GPa;
- \(a_2=0.561260\) nm, \(C_{11}=123.40\) GPa, \(C_{12}=55.60\) GPa;
- \(a_s=0.5653\) nm.

More digits are carried than the material data deserve, because the result depends on small differences. The moduli are

\[
A_1=113.60+52.65-\frac{2(52.65)^2}{113.60}=117.45\ \text{GPa},
\]

\[
A_2=123.40+55.60-\frac{2(55.60)^2}{123.40}=128.90\ \text{GPa}.
\]

They give \(K_1=117.45\times8/(0.571375)^2=2878\) GPa/nm and, in the same way, \(K_2=4092\) GPa/nm. The well carries the fraction \(2878/6970=0.413\) of the total weight, so

\[
a_0=0.561260+0.413\times0.010115=0.56544\ \text{nm}=5.6544\ \text{Å}.
\]

The unrounded result gives \(f=2.4\times10^{-4}\). The period is close to balance, with a small net compression. A mean weighted by thickness alone would be offset from GaAs by \(8.1\times10^{-4}\). Of the difference, about \(4\times10^{-4}\) comes from the greater stiffness of the barrier, and about \(1.6\times10^{-4}\) from the factors \(1/a_i^2\) in the weights, whose status is discussed in Section 9.

Balance at fixed well thickness requires

\[
t_2=8\times\frac{117.45}{128.90}\times\frac{0.006075}{0.004040}
\times\left(\frac{0.561260}{0.571375}\right)^2=10.6\ \text{nm}.
\]

On GaAs the strains are \(e_1=-1.06\%\) and \(e_2=+0.72\%\), and the stresses \(\sigma_i=A_ie_i\) are \(-1.25\) and \(+0.93\) GPa. Their products with the thicknesses nearly cancel:

\[
\sigma_1t_1+\sigma_2t_2=-9.99+9.28=-0.71\ \text{N/m},
\]

since 1 GPa nm = 1 N/m. The stored energy does not cancel. Its minimum over \(a\) is

\[
E_{\min}=\frac{2878\times4092}{6970}(0.010115)^2
=0.173\ \text{J/m}^2=1.08\ \text{eV/nm}^2 .
\]

Holding the period at \(a_s\) instead of \(a_0\) adds only \(1.3\times10^{-4}\) J/m\(^2\). Nearly all the strain energy belongs to the mismatch between the layers, and adjusting the shared constant cannot remove it.

# Second half: accuracy, relaxation and roughening

## 7. Quantities carried over

Layer \(i\) has free constant \(a_i\), thickness \(t_i\), biaxial modulus \(A_i\), strain \(e_i=(a-a_i)/a_i\) and stress \(\sigma_i=A_ie_i\). The function \(E=\sum_iA_it_ie_i^2\) has its minimum at

\[
a_0=\frac{K_1a_1+K_2a_2}{K_1+K_2},\qquad K_i=\frac{A_it_i}{a_i^2}.
\]

The substrate imposes \(a=a_s\), and the net strain parameter is \(f=(a_0-a_s)/a_s\). The example has an 8 nm well with \(e_1=-1.06\%\) and a 10 nm barrier with \(e_2=+0.72\%\) on GaAs. Its results are \(a_0=0.56544\) nm and \(f=2.4\times10^{-4}\).

## 8. How a change of weights moves the result

Let \(\phi=K_1/(K_1+K_2)\) be the weight fraction of the well, so that \(a_0=a_2+(a_1-a_2)\phi\). With \(s=\ln(K_1/K_2)\), one has \(\phi=1/(1+e^{-s})\), where \(e\) here is the base of natural logarithms. Differentiation gives

\[
\frac{d\phi}{ds}=\frac{e^{-s}}{(1+e^{-s})^2}=\phi(1-\phi).
\]

At fixed free constants, a small change of the logarithmic weight ratio therefore moves the minimum by

\[
\Delta a_0\simeq\phi(1-\phi)(a_1-a_2)\,\Delta s .
\]

In the example \(\phi(1-\phi)=0.413\times0.587=0.242\), so \(\Delta a_0/a_0\simeq0.0043\,\Delta s\). A barrier 1% thicker has \(\Delta s=-0.01\) and lowers \(a_0\) by a relative \(4\times10^{-5}\).

## 9. Which area does the energy refer to?

The formula is the exact minimum of the stated function, but that function contains a choice. Suppose that \(N\) in-plane unit cells are followed while \(a\) changes. In its free state, layer \(i\) then occupies the area \(Na_i^2\). If \(A_ie_i^2\) is energy per free volume, the energy of this fixed amount of matter is

\[
N\sum_iA_it_ia_i^2e_i^2=N\sum_iA_it_i(a-a_i)^2 .
\]

Its minimum has weights \(A_it_i\) instead of \(A_it_i/a_i^2\). The stated function treats the two free areas as equal.

The usual linear force condition gives a third choice. Setting \(\sum_i\sigma_it_i=0\) means \(\sum_iA_it_i(a-a_i)/a_i=0\), whose weights are \(A_it_i/a_i\). This condition takes cuts of equal width through both layers, whereas a cut through a fixed number of cells has a free width proportional to \(a_i\).

All three results are means of the form

\[
m_p=\frac{\sum_iA_it_ia_i^{1-p}}{\sum_iA_it_ia_i^{-p}},
\qquad p=0,1,2,
\]

and \(m_2=a_0\). Going from \(p=2\) to \(p=0\) multiplies the weight ratio by \((a_1/a_2)^2\), so \(\Delta s=2\ln(a_1/a_2)\simeq2(a_1-a_2)/a_0\). The rule of Section 8 then gives

\[
m_0-m_2\simeq\frac{2\phi(1-\phi)(a_1-a_2)^2}{a_0}.
\]

The choices differ at second order in the misfit. In the example the three means are 0.565525, 0.565481 and 0.565437 nm for \(p=0,1,2\), and the full spread is \(1.6\times10^{-4}\) of \(a_0\). In the large-misfit case of Section 3 they are 0.548077, 0.543554 and 0.539136 nm, which are plainly different.

The barrier thickness for balance shows the same ambiguity. Weights \(A_it_i/a_i\) multiply the required \(t_2\) by \(a_1/a_2=1.018\), and weights \(A_it_i\) multiply it by \((a_1/a_2)^2=1.036\). The 10.6 nm found above becomes 10.8 and 11.0 nm.

The meaning of thickness enters at the same order. If 8 and 10 nm are thicknesses measured in the strained state on GaAs, each must be divided by \(1+e_z\) to obtain the free thickness. From \(e_z=-2C_{12}e/C_{11}\), the normal strains are \(+0.99\%\) in the well and \(-0.65\%\) in the barrier. The ratio \(t_1/t_2\) falls by about 1.6%, and \(a_0\) by a relative \(7\times10^{-5}\).

This part has found the shared lattice constant that minimizes the harmonic energy and the barrier thickness that balances a period on a substrate, and has shown that the choice of reference area and the meaning of thickness alter the result at second order in the misfit. What remains is the effect of anharmonic elasticity, composition and temperature, and the questions of relaxation by dislocations and of surface ripples.

Numbers in the example were calculated in double precision.
